# Angular Overlap Shifts of Copper d Levels in Linear O-Cu-O

Suppose that the five 3d levels of copper in a p-type oxide are left at one energy, as in the free ion. The model then gives no reason for a hole to enter one d orbital rather than another, and it puts no part of that hole on oxygen. Raising all five levels by the same amount does not help, because two oxygens on one line couple to some of these orbitals and not to others. What is needed is the shift of each orbital, with its factor and sign, and the conditions under which these shifts can be trusted.

## Setting and assumptions

Copper sits at the origin and two equal oxygens sit at $z=\pm R$. The copper orbitals are, up to a common radial factor and normalization,

$$
d_{z^2}:\ \frac{2z^2-x^2-y^2}{\sqrt{12}},\quad d_{xz}:\ xz,\quad d_{yz}:\ yz,\quad d_{x^2-y^2}:\ \frac{x^2-y^2}{2},\quad d_{xy}:\ xy .
$$

The last two form the $\delta$ pair. Each oxygen carries $p_x,p_y,p_z$, oriented along the same fixed axes on both atoms. All orbitals are real and normalized.

1. The electrons move independently in a one-electron Hamiltonian $H$ that has the symmetry of the unit: any rotation about $z$, reflection in planes containing $z$, and inversion through copper.
2. All five d orbitals have the same diagonal element $E_d$, so the electrostatic field of the oxygens shifts them equally. Remark 3 relaxes this.
3. The oxygen p orbitals have energy $E_L$, with $D=E_d-E_L>0$.
4. The two oxygens neither overlap nor couple directly. Other orbitals and neighbouring units are left out.

For one oxygen at $+R$, let $h_\sigma=\langle d_{z^2}|H|p_z\rangle$ and $h_\pi=\langle d_{xz}|H|p_x\rangle$, with overlaps $S_\sigma$ and $S_\pi$. For $\lambda=\sigma,\pi$ define

$$
\beta_\lambda=h_\lambda-E_dS_\lambda,\qquad e_\lambda=\frac{\beta_\lambda^2}{D}.
$$

The subtraction makes $\beta_\lambda$ independent of the zero of energy. Adding a constant $c$ to $H$ changes $h_\lambda$ by $cS_\lambda$ and $E_d$ by $c$, and the two changes cancel.

**Theorem.** Let $\beta_\lambda/D$ and $S_\lambda$ be small and of the same order. To second order, the covalent shifts are

$$
\Delta E(d_{z^2})=2e_\sigma,\qquad \Delta E(d_{xz})=\Delta E(d_{yz})=2e_\pi,\qquad \Delta E(d_{x^2-y^2})=\Delta E(d_{xy})=0 .
$$

Within assumptions 1 to 4 the last result holds for coupling of any strength.

## Lemma 1: which orbitals can couple

**Lemma.** $d_{z^2}$ couples only to $p_z$, $d_{xz}$ only to $p_x$, and $d_{yz}$ only to $p_y$. The $\delta$ pair couples to no oxygen p orbital.

*Proof.* Let $f_m$ and $g_{m'}$ depend on the azimuth $\varphi$ as $e^{im\varphi}$ and $e^{im'\varphi}$. A rotation $T$ by the angle $\alpha$ about $z$ multiplies them by $e^{-im\alpha}$ and $e^{-im'\alpha}$. Since $T$ is unitary and commutes with $H$,

$$
\langle f_m|H|g_{m'}\rangle=\langle Tf_m|H|Tg_{m'}\rangle=e^{i(m-m')\alpha}\langle f_m|H|g_{m'}\rangle .
$$

This holds for every $\alpha$, so the element vanishes unless $m=m'$. Replacing $H$ by the identity gives the same rule for overlaps.

The orbital $d_{z^2}$ has $m=0$, as does $p_z$ on either oxygen. The orbitals $d_{xz}$ and $p_x$ vary as $\cos\varphi$, while $d_{yz}$ and $p_y$ vary as $\sin\varphi$; all four are built from $m=\pm1$. The reflection $y\to-y$ keeps the cosine and reverses the sine, so the two kinds do not mix. A quarter turn about $z$ carries one kind into the other, so their couplings have equal strength. The $\delta$ pair varies as $\cos2\varphi$ and $\sin2\varphi$, with $m=\pm2$, and finds no partner among the p orbitals.

The same rules forbid coupling between different d orbitals. Each $\delta$ orbital therefore stands alone in its row of the secular matrix and is an eigenstate with energy $E_d$. No expansion was used. $\square$

Oxygen s orbitals would not change the $\delta$ result, since they have $m=0$. An oxygen d orbital would, because it can have $m=\pm2$.

## Lemma 2: where the two comes from

**Lemma.** Of the two oxygen orbitals of a given type, one combination couples to the d orbital with strength $\sqrt2\,h$ and overlap $\sqrt2\,S$. The other does not couple.

*Proof.* Inversion $I$ leaves every d orbital unchanged, since each is quadratic in the coordinates. For the p orbitals, write $p_{z,1}=(z-R)f(|\mathbf r-\mathbf R|)$. Replacing $\mathbf r$ by $-\mathbf r$ gives

$$
Ip_{z,1}=(-z-R)\,f(|\mathbf r+\mathbf R|)=-p_{z,2}.
$$

The same sign appears for $p_x$ and $p_y$. Hence

$$
\langle d|H|p_2\rangle=\langle Id|H|Ip_2\rangle=-\langle d|H|p_1\rangle=-h,
$$

and the overlap with $p_2$ is $-S$. Form the normalized combinations

$$
G=\frac{p_1-p_2}{\sqrt2},\qquad U=\frac{p_1+p_2}{\sqrt2}.
$$

Their couplings are

$$
\langle d|H|G\rangle=\frac{h-(-h)}{\sqrt2}=\sqrt2\,h,\qquad \langle d|H|U\rangle=\frac{h+(-h)}{\sqrt2}=0 ,
$$

and likewise for overlaps. By assumption 4, $G$ and $U$ both keep the energy $E_L$. $\square$

The minus sign in $G$ reflects the fixed axes. In the $p_z$ combination, for example, both oxygens turn lobes of the same sign towards copper.

## Proof of the theorem

For each of $d_{z^2}$, $d_{xz}$ and $d_{yz}$ there remains a problem of two orbitals, $d$ and $G$. A nonzero solution requires

$$
\begin{vmatrix}E_d-E&\sqrt2(h-ES)\\ \sqrt2(h-ES)&E_L-E\end{vmatrix}=0,
$$

that is,

$$
(E_d-E)(E_L-E)=2(h-ES)^2 .
$$

Let $x=E-E_d$ be the shift. Then $E_d-E=-x$, $E_L-E=-(D+x)$ and $h-ES=h-E_dS-xS=\beta-xS$. The equation becomes

$$
x(D+x)=2(\beta-xS)^2,\qquad\text{or}\qquad x=\frac{2(\beta-xS)^2}{D+x}. \tag{1}
$$

The root that starts from the d level tends to zero with $\beta$. Setting $x=0$ on the right gives its leading value,

$$
x\simeq\frac{2\beta^2}{D}=2e_\lambda .
$$

Since $x$ is of second order, $xS$ is of third order, and the corrections to $x$ start at fourth order. Together with Lemma 1 this proves the theorem. $\square$

The shift is upward because the oxygen level lies below the d level: the two repel, and the upper state is antibonding. If $D$ were negative, $e_\lambda$ would be negative and the d level would fall. The sign of $\beta$ does not matter at this order.

With one oxygen the factor $\sqrt2$ is absent, and the same steps give $x\simeq\beta^2/D=e_\lambda$. At second order the oxygens therefore act additively.

## Remark 1: strong coupling

With $S=0$, equation (1) is $x^2+Dx-2\beta^2=0$. The root that vanishes with $\beta$ is

$$
x=\frac{\sqrt{D^2+8\beta^2}-D}{2}=\frac{2\beta^2}{D}-\frac{4\beta^4}{D^3}+\cdots . \tag{2}
$$

The series is that of $\sqrt{1+y}$ with $y=8\beta^2/D^2$, and it converges for $y<1$, or $|\beta|<D/\sqrt8\approx0.35D$. Beyond this, adding terms does not lead to the root, although the closed form in (2) remains valid.

When $D\ll|\beta|$ the shift tends to $\sqrt2|\beta|$. A single oxygen gives $(\sqrt{D^2+4\beta^2}-D)/2$, which tends to $|\beta|$. Two oxygens then raise the level by $\sqrt2$ times the shift of one, not by twice. Additivity belongs to weak coupling.

The oxygen share follows from the first row of the secular equations. Let $a$ and $b$ be the amplitudes on $d$ and $G$. Then $-xa+\sqrt2\beta b=0$, and with $2\beta^2=x(D+x)$,

$$
\frac{b^2}{a^2}=\frac{x^2}{2\beta^2}=\frac{x}{D+x},\qquad
w_{\rm O}=\frac{b^2}{a^2+b^2}=\frac{x}{D+2x}. \tag{3}
$$

It grows from about $2\beta^2/D^2$ at weak coupling to one half when $D\to0$.

## Remark 2: a bent unit

Tilt one bond by $\theta$ from the $z$ axis towards $x$, and let $z'$ point along the bond. Then $x=x'\cos\theta+z'\sin\theta$ and $y=y'$, so

$$
\frac{x^2-y^2}{2}=\frac{x'^2\cos^2\theta-y'^2+z'^2\sin^2\theta}{2}+x'z'\sin\theta\cos\theta .
$$

The last term is a $d_{x'z'}$ component with amplitude $\sin\theta\cos\theta$. The $z'^2$ term can come only from $d_{z'^2}$, which contains $2z'^2/\sqrt{12}$. Its amplitude $F$ obeys $2F/\sqrt{12}=\tfrac12\sin^2\theta$, so $F=\tfrac{\sqrt3}{2}\sin^2\theta$. This oxygen therefore raises the diagonal energy of $d_{x^2-y^2}$ by

$$
\tfrac34\sin^4\theta\,e_\sigma+\sin^2\theta\cos^2\theta\,e_\pi .
$$

It vanishes at $\theta=0$ and starts as $\theta^2e_\pi$. The level itself rises by less. The same $d_{x'z'}$ component gives an off-diagonal element of about $\theta e_\pi$ with $d_{xz}$, which lies $2e_\pi$ higher and pushes the level down by $(\theta e_\pi)^2/2e_\pi$. The net rise starts as $\tfrac12\theta^2e_\pi$, and the same holds for $d_{xy}$. The unmoved $\delta$ pair is thus a property of the straight unit.

## Remark 3: the electrostatic field

Assumption 2 need not hold in a real crystal. Let each oxygen be a point charge $-Ze$ at distance $R$, and let the d electron stay inside that distance. With $k=e^2/4\pi\varepsilon_0$ and $u=\cos\vartheta$, where $\vartheta$ is the electron's polar angle, its potential energy is

$$
V=2Zk\left[\frac1R+\frac{r^2}{R^3}P_2(u)+\frac{r^4}{R^5}P_4(u)+\cdots\right].
$$

Odd terms cancel between the two charges. Terms beyond $P_4$ average to zero, since a d density is of fourth degree in $u$ after averaging over $\varphi$. The normalized densities on $-1\le u\le1$ are

$$
\rho_\sigma=\tfrac58(3u^2-1)^2,\quad \rho_\pi=\tfrac{15}{4}u^2(1-u^2),\quad \rho_\delta=\tfrac{15}{16}(1-u^2)^2 .
$$

Direct integration gives, in the order $\sigma,\pi,\delta$,

$$
\langle u^2\rangle=\tfrac{11}{21},\tfrac37,\tfrac17;\qquad \langle u^4\rangle=\tfrac37,\tfrac5{21},\tfrac1{21}.
$$

With $P_2=(3u^2-1)/2$ and $P_4=(35u^4-30u^2+3)/8$ these become

$$
\langle P_2\rangle=\tfrac27,\tfrac17,-\tfrac27;\qquad
\langle P_4\rangle=\tfrac27,-\tfrac4{21},\tfrac1{21}.
$$

The first term of $V$ is common to all d orbitals, but the others split them. The $\delta$ pair, which keeps away from the axis, is repelled least.

Let $v_\lambda$ be the electrostatic shift per oxygen. To leading order the d levels are displaced by $2(e_\sigma+v_\sigma)$, $2(e_\pi+v_\pi)$ and $2v_\delta$. Counted from the $\delta$ pair, they again have the form of the theorem, with parameters $e_\sigma+v_\sigma-v_\delta$ and $e_\pi+v_\pi-v_\delta$. In this wider use, "unshifted" means that the $\delta$ pair serves as the zero of energy. Three levels have two differences, so fitting two parameters to one linear unit cannot separate covalency from electrostatics.

## Worked example

Take $D=3.0$ eV, $\beta_\sigma=-1.2$ eV and $\beta_\pi=-0.6$ eV. For these signs, $p_z$ on both oxygens is reversed relative to Lemma 2, so that the oxygen at $+R$ turns its positive lobe to copper. The reversal changes no level. The values are illustrative and were not derived for a real oxide such as the copper delafossite CuAlO$_2$. Then

$$
e_\sigma=\frac{1.2^2}{3.0}=0.48\ \text{eV},\qquad e_\pi=\frac{0.6^2}{3.0}=0.12\ \text{eV}.
$$

The theorem puts $d_{z^2}$ at $0.96$ eV and $d_{xz},d_{yz}$ at $0.24$ eV above the $\delta$ pair. Equation (2) gives instead

$$
x_\sigma=\frac{\sqrt{9+11.52}-3}{2}=0.765\ \text{eV},\qquad
x_\pi=\frac{\sqrt{9+2.88}-3}{2}=0.223\ \text{eV}.
$$

Relative to these roots, second order is about 25% too high for $\sigma$ and between 7% and 8% too high for $\pi$. The ratio $|\beta_\sigma|/D=0.40$ exceeds the limit 0.35 of Remark 1, so the series does not converge here. Adding the fourth-order term, $-0.31$ eV, gives $0.65$ eV, which is below the root, and further terms do not settle on it. Within the model the order of the levels survives, but the size of the $\sigma$ shift should be taken from the root.

By (3), the raised $d_{z^2}$ level has an oxygen share of $0.765/(3+1.530)=0.17$. Within this model, a hole in that level spends about one sixth of its weight on oxygen.

### What the neglected terms do

Each estimate below changes one thing and holds the other parameters fixed. The reference is the $d_{z^2}$ root at $0.765$ eV. The added parameters are rough choices, and the changes should not be summed.

- **Overlap.** With $S_\sigma=0.08$, equation (1) gives $0.84$ eV. Since $\beta_\sigma$ is negative and $xS$ positive, $|\beta-xS|$ grows and the level rises.
- **Copper 4s.** This orbital has $m=0$ and is even, so it couples to $G$. Put it at $E_s=8$ eV above $E_d$, with coupling $\beta_s=-2.0$ eV to one oxygen and none directly to $d_{z^2}$. Eliminating it replaces $D$ in (1) by $D+2\beta_s^2/(E_s-x)$. The larger gap lowers $d_{z^2}$ to $0.61$ eV. Symmetry also allows a direct coupling of 4s to $d_{z^2}$, which is left out here, and 4s mixing can be strong enough to change the order of the levels. In a PBE calculation on the linear ion [HO-Cu-OH]$^-$, the $\sigma$ level is about one quarter 4s and lies between $0.2$ eV below and $0.1$ eV above the $\delta$ pair, depending on the copper basis, while the $\pi$ pair lies about $1$ eV above it. That ion is not an oxide, but it shows that $d_{z^2}$ need not be the highest level of a straight unit.
- **Oxygen 2s.** The even combination of two 2s orbitals $20$ eV below $E_d$, with coupling $-1.5$ eV per oxygen, adds $2(1.5)^2/(20+x)$ to the right side of the second form of (1), with $x$ in eV. The level rises to $0.94$ eV.
- **Oxygen-oxygen coupling.** A coupling of $0.2$ eV moves $G$ by that amount up or down, according to its sign. The level then lies at $0.80$ or $0.73$ eV.
- **Electrostatics.** Take $R=0.186$ nm, $Z=1$, $\langle r^2\rangle=0.0030$ nm$^2$ and $\langle r^4\rangle=2.0\times10^{-5}$ nm$^4$. Remark 3 gives $0.46$, $0.14$ and $-0.37$ eV for $\sigma$, $\pi$ and $\delta$, apart from the common shift. Counted from the $\delta$ pair, the diagonal energy of $d_{z^2}$ rises by $0.83$ eV, which for these parameters is comparable to the covalent shift. The two do not simply add: with the common shift left out and the oxygen level held fixed, the gap for $d_{z^2}$ grows to $3.46$ eV and its covalent shift falls to $0.69$ eV. The moments chosen are small for Cu$^+$: Hartree-Fock for the free ion gives $\langle r^2\rangle\approx0.0036$ nm$^2$ and $\langle r^4\rangle$ between $3.1$ and $3.7\times10^{-5}$ nm$^4$ depending on the basis, and the same charges then split $\sigma$ from $\delta$ by about $1.0$ eV. The rest of the crystal also contributes a field, which is not included here.
- **Spin-orbit coupling.** Add $\zeta\,\mathbf L\cdot\mathbf S$ with $\zeta=0.10$ eV to the levels $0$, $x_\pi$ and $x_\sigma$, treating them as pure d states. Diagonalization gives doublets at $-0.13$, $0.10$, $0.15$, $0.30$ and $0.79$ eV. The lowest two come from the $\delta$ pair, which is split by about $0.2$ eV, about the size of the $\pi$ shift.

Copper neighbours also affect the $\delta$ pair. In a delafossite, each copper has six copper neighbours in a triangular sheet normal to the O-Cu-O axis. Take hopping energies $-0.20$, $0.10$ and $-0.02$ eV for d orbitals of $\sigma$, $\pi$ and $\delta$ type about the Cu-Cu line. For a bond along $x$, Remark 2 at $\theta=90^\circ$ shows that $d_{x^2-y^2}$ is three quarters $\sigma$ by weight. The remaining quarter is $\delta$, while $d_{xy}$ is $\pi$. Their hoppings are therefore $\tfrac34(-0.20)+\tfrac14(-0.02)=-0.155$ eV and $0.10$ eV.

The other bonds follow by rotation. Diagonalizing the $2\times2$ Bloch matrix on a mesh of wave vectors, without coupling to the other d orbitals, gives bands from $-0.455$ to $0.565$ eV. Their mean stays at zero because hopping adds no on-site energy, but a width of about $1$ eV is no longer an unshifted level. The theorem describes the unit, not the band edges of the sheet.

### Relation to real p-type oxides

Copper in CuAlO$_2$ is nominally Cu$^+$, with ten d electrons and straight O-Cu-O units, so the symmetry argument fits the isolated unit. The surrounding crystal has only threefold symmetry about the axis. In the rhombohedral (3R) form, where copper sits at an inversion centre, this allows the $\delta$ and $\pi$ pairs to mix on the site. In the hexagonal (2H) form the copper sheet is a mirror plane, which keeps them apart on the site. All five d levels are filled, and a p-type carrier is an electron missing from the top of the filled states. The gap of $3$ eV was assumed, and the result depends strongly on it. At $D=1$ eV with the same $\beta_\sigma$, second order gives $2.88$ eV but the full root only $1.27$ eV. By (3), the oxygen share then rises to $1.27/(1+2.54)=0.36$.

Weak coupling, an isolated unit and equal diagonal d energies are thus assumptions that must be checked for each crystal. At the smaller gap, second order overstates the $d_{z^2}$ shift by a factor of about 2.3. The hopping chosen spreads the $\delta$ pair over about $1$ eV, and the point charges chosen split the d levels by up to about $0.8$ eV. Thermal energy at $300$ K is $0.026$ eV, small beside the ligand splittings. The model also omits electron correlation and the relaxation of electrons and atoms around a hole. It therefore gives the covalent part of the local pattern of orbital energies, and does not by itself decide which orbital forms the valence-band edge.
